\section*{Steady circular polarisation of band-edge luminescence in bulk GaAs}

\section*{Problem}

Bulk, unstrained, p-type GaAs is pumped continuously along the $z$ axis by fully circular light whose photons carry angular momentum $+\hbar$ about $z$. The photon energy lies a little above the gap $E_g$ and far below $E_g+\Delta_{\rm so}$, where $\Delta_{\rm so}$ is the spin--orbit splitting of the valence band. Band-edge luminescence is observed along the same axis, without a magnetic field. Holes lose their spin orientation at once, excitation is weak, and electrons cool without losing spin.

The total electron lifetime, radiative and non-radiative together, is $\tau$. Apart from recombination, the net electron spin decays as $dS/dt=-S/\tau_s$.

\begin{enumerate}
\item Find the spin polarisation of the electrons at the moment of creation, and show that it survives the average over all directions of the wave vector $\mathbf k$.
\item Find the steady circular polarisation $P_c$ of the luminescence for $\tau_s=\tau$.
\item Relate the result to a time-resolved measurement, and show how a transverse magnetic field separates $\tau$ from $\tau_s$.
\item For $\tau=\tau_s=1$ ns at 77 K, estimate how far the neglected effects move the answer.
\end{enumerate}

\section*{Conventions}

Let $N_\uparrow$ and $N_\downarrow$ be the densities of electrons with spin angular momentum $\pm\hbar/2$ along $z$, and let
\begin{equation}
n=N_\uparrow+N_\downarrow,\qquad S=N_\uparrow-N_\downarrow,\qquad \rho=S/n .
\end{equation}
With $I_\pm$ the intensities of light carrying angular momentum $\pm\hbar$ about the fixed $z$ axis,
\begin{equation}
P_c=\frac{I_+-I_-}{I_++I_-}.
\end{equation}
Positive $P_c$ thus means the same sense of rotation about $z$ as the pump. In backscattering the light travels along $-z$, so the same sense of rotation corresponds to the opposite helicity.

\section*{Solution}

\subsection*{1. Spin at creation}

The conduction-band edge is built from an $s$-like orbital $|S\rangle$, the valence band from $p$-like orbitals $|X\rangle,|Y\rangle,|Z\rangle$. Spin--orbit coupling places the four states with $J=3/2$ at the top of the valence band. Two of them matter here:
\begin{align}
|{-\tfrac32}\rangle&=\tfrac{1}{\sqrt2}\,|X-iY\rangle|{\downarrow}\rangle,\\
|{-\tfrac12}\rangle&=\tfrac{1}{\sqrt6}\,|X-iY\rangle|{\uparrow}\rangle+\sqrt{\tfrac23}\,|Z\rangle|{\downarrow}\rangle .
\end{align}
Absorption of a photon with angular momentum $+\hbar$ is governed by $D=(p_x+ip_y)/\sqrt2$. Symmetry leaves one matrix element, $\Pi=\langle S|p_x|X\rangle=\langle S|p_y|Y\rangle=\langle S|p_z|Z\rangle$. Therefore
\begin{align}
\langle S|D|X-iY\rangle&=\frac{\Pi}{\sqrt2}\,[1+i(-i)]=\sqrt2\,\Pi,\\
\langle S|D|X+iY\rangle&=\frac{\Pi}{\sqrt2}\,[1+i\cdot i]=0,\qquad \langle S|D|Z\rangle=0 .
\end{align}
The states $|{+\frac32}\rangle$ and $|{+\frac12}\rangle$ contain only $X+iY$ and $Z$, so they do not absorb. The two active transitions have strengths
\begin{align}
|{-\tfrac32}\rangle\to|S{\downarrow}\rangle:&\quad \left|\tfrac{1}{\sqrt2}\sqrt2\,\Pi\right|^2=|\Pi|^2,\\
|{-\tfrac12}\rangle\to|S{\uparrow}\rangle:&\quad \left|\tfrac{1}{\sqrt6}\sqrt2\,\Pi\right|^2=\tfrac13|\Pi|^2 .
\end{align}
Their ratio is $3:1$ in favour of spin down, and
\begin{equation}
\rho_0=\frac{\frac13-1}{\frac13+1}=-\frac12 .
\end{equation}

\paragraph{Finite wave vector.}
Light above the gap excites electrons at $\mathbf k\neq0$, where heavy and light holes have different energies and are, apart from warping, quantised along $\mathbf k$. For $\mathbf k$ along $z$, the heavy-hole transition alone gives $\rho=-1$ and the light-hole transition alone gives $\rho=+1$. The value $-1/2$ therefore needs an argument about the average.

Add the projectors onto the participating valence states over all $\mathbf k$ at the given photon energy, each weighted by its density of transitions, and call the sum $W$. With $\mathbf k$-independent dipole elements, the created electrons have the spin matrix $DWD^\dagger$. Scattering that conserves spin mixes the directions of $\mathbf k$ without changing this sum.

GaAs has the point group $T_d$, which contains a rotation of $90^\circ$ about $z$ only in combination with inversion. Inversion multiplies every $p$-like state by $-1$, and this sign cancels in $W$, so $W$ is unchanged by the rotation of $90^\circ$ itself. An element of $W$ between states with $J_z$ quantum numbers $m$ and $m'$ acquires the factor $e^{-i\pi(m-m')/2}$ under that rotation. It can be non-zero only if $m-m'$ is a multiple of 4. Within the six valence states $|m-m'|\le3$, so $m=m'$, which means that $W$ commutes with $J_z$. The same reasoning about the other cubic axes shows that it commutes with $J_x$ and $J_y$.

It follows that $W$ commutes with $J^2$ and does not connect $J=3/2$ with $J=1/2$. Since it also commutes with the raising and lowering operators, its diagonal elements are equal within each multiplet:
\begin{equation}
W=a\,P_{3/2}+b\,P_{1/2},
\end{equation}
where $P_J$ projects onto the states of given $J$. If the split-off admixture is negligible, $b=0$ and $W$ is proportional to the projector used at $\mathbf k=0$. This holds for the heavy band and the light band separately, so their different masses and their warping do not alter $\rho_0=-1/2$. A warped valence Hamiltonian with Luttinger parameters 7.0, 2.1 and 2.9, pumped 20 meV above the gap with the split-off band moved far away, gives $-50\,\%$ for each band after numerical integration over directions.

To find the effect of $b$, note that all six valence states together give
\begin{equation}
DD^\dagger=|\Pi|^2\left(\tfrac12+\tfrac12\right)\mathbf 1=|\Pi|^2\mathbf 1 .
\end{equation}
Subtracting the $J=3/2$ strengths, $1/3$ for spin up and $1$ for spin down, leaves $2/3$ and $0$ for $J=1/2$. With $r=b/a$,
\begin{equation}
\rho_0=\frac{\left(\frac13a+\frac23b\right)-a}{\left(\frac13a+\frac23b\right)+a}
=\frac{-2a+2b}{4a+2b}
=-\frac12\,\frac{1-r}{1+r/2}.
\end{equation}
The polarisation would vanish if all six states took part equally, $r=1$. Close to the gap, the amplitude of split-off admixture is of first order in the ratio of valence kinetic energy to $\Delta_{\rm so}$. Its probability, and hence $r$, is of second order.

\subsection*{2. Steady luminescence}

Each spin flips at the rate $1/(2\tau_s)$, because one flip changes $S$ by two. Let the pump create $G_\uparrow$ and $G_\downarrow$ electrons per unit volume and time, with $G=G_\uparrow+G_\downarrow$. Then
\begin{align}
\frac{dN_\uparrow}{dt}&=G_\uparrow-\frac{N_\uparrow}{\tau}-\frac{N_\uparrow-N_\downarrow}{2\tau_s},\\
\frac{dN_\downarrow}{dt}&=G_\downarrow-\frac{N_\downarrow}{\tau}+\frac{N_\uparrow-N_\downarrow}{2\tau_s}.
\end{align}
The sum and the difference are
\begin{equation}
\frac{dn}{dt}=G-\frac n\tau,\qquad
\frac{dS}{dt}=G\rho_0-S\left(\frac1\tau+\frac1{\tau_s}\right).
\end{equation}
In the steady state $n=G\tau$ and $S=G\rho_0/(1/\tau+1/\tau_s)$, so
\begin{equation}
\rho=\frac Sn=\frac{\rho_0}{1+\tau/\tau_s}.
\end{equation}

Emission uses the same matrix elements in reverse. A photon with angular momentum $+\hbar$ comes from a spin-down electron with relative strength 1 or from a spin-up electron with strength $1/3$. For the opposite photon the spins exchange roles. With unpolarised holes,
\begin{equation}
I_+\propto N_\downarrow+\tfrac13N_\uparrow,\qquad I_-\propto N_\uparrow+\tfrac13N_\downarrow ,
\end{equation}
and therefore
\begin{equation}
P_c=\frac{\frac23(N_\downarrow-N_\uparrow)}{\frac43(N_\downarrow+N_\uparrow)}=-\frac\rho2 .
\end{equation}
The directional average used for absorption applies here as well, since the electron spin does not depend on the direction of $\mathbf k$ and the occupations depend on energy alone. Combining the two results,
\begin{equation}
\boxed{P_c=\frac{1/4}{1+\tau/\tau_s}}
\end{equation}
For $\tau_s=\tau$ the electron polarisation is $\rho=-25\,\%$, and
\begin{equation}
P_c=\frac{0.25}{1+1}=0.125=12.5\,\%.
\end{equation}

One factor of $1/2$ comes from absorption, one from emission and one from the competition between spin relaxation and recombination. For $\tau_s\gg\tau$ the polarisation tends to $25\,\%$; for $\tau_s\ll\tau$ it tends to $\tau_s/(4\tau)$. At $\tau_s/\tau=10$ and $0.1$ it is $22.7\,\%$ and $2.27\,\%$.

The definition of the relaxation time matters. If the quoted time $\tau_f$ is the inverse one-way flip rate, then $1/\tau_s=2/\tau_f$. Setting $\tau_f=\tau$ gives $P_c=0.25/(1+2)=8.33\,\%$.

\subsection*{3. Time resolution and transverse field}

After a short pulse creating $n_0$ electrons, the equations without a source give
\begin{equation}
n=n_0e^{-t/\tau},\qquad S=n_0\rho_0e^{-t/\tau-t/\tau_s},
\end{equation}
so that $P_c(t)=-S/(2n)=\frac14e^{-t/\tau_s}$. The polarisation decays with $\tau_s$, while the total intensity decays with $\tau$. For the 1 ns example, $P_c$ falls from $25\,\%$ to $9.2\,\%$ after one lifetime.

A slow detector weights each moment by the intensity. At constant radiative yield this is proportional to $e^{-t/\tau}$, and
\begin{equation}
\overline{P_c}=\frac{\int_0^\infty\frac14e^{-t/\tau_s}e^{-t/\tau}\,dt}{\int_0^\infty e^{-t/\tau}\,dt}
=\frac{1}{4\tau}\,\frac{1}{1/\tau+1/\tau_s}
=\frac{1/4}{1+\tau/\tau_s}.
\end{equation}
This agrees with continuous excitation because the equations are linear.

The steady value fixes only the ratio of the two times. A field $B$ along $x$ makes the spin precess at $\Omega=|g|\mu_BB/\hbar$; the sign of $g$ reverses the rotation but does not affect $S_z$. With $1/T_s=1/\tau+1/\tau_s$, the steady balance for the transverse and longitudinal components is
\begin{equation}
0=-\frac{S_y}{T_s}-\Omega S_z,\qquad
0=G\rho_0-\frac{S_z}{T_s}+\Omega S_y .
\end{equation}
The first equation gives $S_y=-\Omega T_sS_z$. Substitution in the second gives $G\rho_0T_s=S_z(1+\Omega^2T_s^2)$, hence
\begin{equation}
P_c(B)=\frac{P_c(0)}{1+(\Omega T_s)^2}.
\end{equation}
This is the Hanle effect. The polarisation is halved at $\Omega T_s=1$. With $T_s=0.5$ ns and the rough value $|g|=0.44$,
\begin{equation}
B_{1/2}=\frac{\hbar}{|g|\mu_BT_s}
=\frac{1.055\times10^{-34}}{0.44\times9.274\times10^{-24}\times0.5\times10^{-9}}\ \mathrm T
\approx 52\ \mathrm{mT}.
\end{equation}
The half-field thus yields $T_s$, given $g$. The zero-field value yields $q=\tau/\tau_s=1/[4P_c(0)]-1$, and then $\tau=(1+q)T_s$ and $\tau_s=\tau/q$. Here $q=1$, so both times are 1 ns. This inversion assumes the ideal ceiling of $25\,\%$. If the effects of section 4 lower $P_c(0)$ to $11.1\,\%$, the same formulas return $q=1.26$, $\tau\approx1.13$ ns and $\tau_s\approx0.90$ ns. The value 0.44 belongs to the band edge at low temperature; $|g|$ falls with electron energy, and $|g|\approx0.40$ would give about 57 mT. Fields from optically polarised nuclei are neglected.

\subsection*{4. Neglected effects in the example}

The example takes $E_g=1.51$ eV, $\Delta_{\rm so}=0.34$ eV, a pump at 1.53 eV (810 nm), a hole density of $10^{17}$ cm$^{-3}$ and an excess electron density of $10^{15}$ cm$^{-3}$. At 77 K most isolated acceptors are not ionised: $10^{17}$ cm$^{-3}$ free holes would need of order $10^{18}$ cm$^{-3}$ acceptors, near the impurity-band regime. Gap narrowing by the doping, of order 10 meV, is ignored; it would raise the excess energy of the pump and multiply the hot spin rate below several times. Percentage changes below are relative to the ideal $P_c$ unless stated otherwise.

\paragraph{Band mixing.}
With the finite split-off energy, the warped-band calculation gives $r=1.8\times10^{-4}$ and $\rho_0=-49.99\,\%$. Allowing for mixing in both absorption and emission changes $P_c$ by $-0.03\,\%$ for light detected $k_BT/2$ above the gap, and by $-0.04\,\%$ for the whole thermal spectrum. Raising the pump's excess energy from 10 to 20 meV multiplies the deviation of $\rho_0$ from $-1/2$ by 4.07, close to the factor 4 of a second-order effect. Refining the angular mesh from 12 to 24 polar nodes shifts $\rho_0$ by about $3\times10^{-11}$ percentage points. The calculation omits $p$ admixture in the conduction band. The admixed weight is of order excess energy over gap, $0.02/1.51=1.3\,\%$, but its effect on the polarisation is far smaller: an eight-band model with Kane energy 22 to 25.5 eV gives $\rho_0=-49.98\,\%$, again with a deviation of second order. The last digit of $-49.99\,\%$ thus depends on the model.

\paragraph{Spin loss while hot.}
Suppose that the spin-relaxation rate varies as the cube of electron energy. This follows for precession frequencies proportional to $k^3$ interrupted by scattering with a fixed time $\tau_p$: the rate is of order $\Omega_k^2\tau_p\propto k^6$. Assigning the whole 20 meV excess to the electron, and comparing it with the mean thermal energy $\frac32k_BT$, gives a rate 8.1 times that at the mean energy. Take the latter as $1/\tau_s$ for an upper estimate of the loss. For a rough cooling time of 5 ps, the surviving fraction is $\exp(-8.11\times0.005)=0.960$, a change of $-4.0\,\%$. The true loss is smaller, because $1/\tau_s$ is a thermal average: for a Maxwell distribution the mean of $E^3$ is $\frac32\cdot\frac52\cdot\frac72\,(k_BT)^3$, about 3.9 times the cube of the mean energy. With this normalisation the same 5 ps at 20 meV change $P_c$ by only $-1.0\,\%$. Even this overstates the loss. The electron receives only about 18 meV from the heavy band and 11 meV from the light band, so the mean initial rate is about $1.1/\tau_s$. The ideal formula already counts $1/\tau_s$, and the excess over it changes $P_c$ by less than $0.1\,\%$ at this pump energy.

\paragraph{Photon recycling.}
At internal angle $\theta$ from $z$, only the spin component along the ray contributes to circular polarisation, so $P_c(\theta)=-(\rho/2)\cos\theta$. Reabsorption creates spin $-P_c(\theta)/2=(\rho/4)\cos\theta$ along the ray, with $z$ component $(\rho/4)\cos^2\theta$. Its average over directions is $\rho/12$. If a fraction $f$ of recombination events returns an electron through reabsorption, then
\begin{equation}
n=\frac{G\tau}{1-f},\qquad
G\rho_0=S\left(\frac1\tau+\frac1{\tau_s}-\frac{f}{12\tau}\right),
\end{equation}
where $\tau$ is the lifetime without recycling. For $\tau_s=\tau$ the polarisation is multiplied by $2(1-f)/(2-f/12)$. A radiative yield of $15\,\%$, half of it reabsorbed, gives $f=0.075$ and a factor $1.85/1.994=0.928$, a change of $-7.2\,\%$. This takes 1 ns as the lifetime without recycling. A measured decay of the electron density gives the longer time $\tau/(1-f)$; if that time is 1 ns, the change is $-3.6\,\%$.

\paragraph{Smaller effects.}
A lens of numerical aperture 0.5 accepts a narrow cone inside a crystal of refractive index 3.6; averaging $\cos\theta$ over it costs $0.5\,\%$, or $0.6\,\%$ with the unequal Fresnel transmission of the two linear components. A hole spin time of 1 ps leaves a hole orientation that adds about 0.001 percentage points. If all recombination scales with total hole density, the shorter lifetime under excitation raises $P_c$ by $0.5\,\%$. The electron density is $1.8\,\%$ of the effective density of states, so degeneracy is weak. A stray transverse field of 0.05 mT costs about one part in a million.

Multiplying the factors for band mixing, hot loss, recycling and collection angle gives $P_c\approx11\,\%$, with the upper estimate of the hot loss and 1 ns as the lifetime without recycling. With the thermally averaged rate and 1 ns as the observed lifetime, the product is about $11.9\,\%$. With the actual electron energies in the hot loss it is about $12.0\,\%$. The reduction from $12.5\,\%$ rests mainly on the rough recycling input, so it indicates a scale rather than a prediction.

\paragraph{Comparison with real samples.}
Nanosecond lifetimes and the band parameters used here are rough typical values for p-type GaAs at low temperature. The equality $\tau_s=\tau$ is a chosen condition: both times depend on doping, temperature and surface quality. Departure from it can matter far more than the corrections above, as the values $2.27\,\%$ and $22.7\,\%$ for a tenfold mismatch show. Strain or confinement can also break the assumed degeneracy of heavy and light holes. If pump and detector both select an isolated heavy-hole edge quantised along $z$, then $\rho_0=-1$ and $P_c=-\rho$, so equal lifetimes would give $1/(1+1)=50\,\%$. The value $12.5\,\%$ therefore belongs to the unstrained bulk band edge with the stated definition of $\tau_s$. The numerical output lists the inputs and main results of the example; the changes of $-1.0\,\%$ and $-3.6\,\%$ and the product of $11.9\,\%$ follow from the formulas in section 4. The eight-band, thermal-spectrum, Fresnel and electron-energy refinements are not part of that output.

\section*{Computed values}
\begin{verbatim}
Band gap, rough input: 1.51 eV
Split-off energy, rough input: 0.34 eV
Pump photon energy: 1.53 eV
Pump wavelength: 810.35 nm
Temperature: 77 K
Conduction mass, rough input: 0.067 electron masses
Luttinger parameters, rough input: 7.0 2.1 2.9
Electron lifetime: 1 ns
Net-spin relaxation time: 1 ns
Hole density: 1e+17 cm^-3
Excess electron density: 1e+15 cm^-3
Selection-rule strength ratio: 3
Initial electron polarisation: -50 %
Heavy hole only, k along z: electron polarisation: -100 %
Light hole only, k along z: electron polarisation: 100 %
Heavy band, directional average: -50 %
Light band, directional average: -50 %
Steady electron polarisation: -25 %
Initial luminescence polarisation: 25 %
Luminescence polarisation after one lifetime: 9.197 %
Steady luminescence polarisation: 12.5 %
Pulse-integrated luminescence polarisation: 12.5 %
If inverse one-way flip rate equals tau: 8.3333 %
Steady polarisation for tau_s/tau = 0.1: 2.2727 %
Steady polarisation for tau_s/tau = 10: 22.727 %
Combined spin lifetime Ts: 0.5 ns
Absolute electron g factor, rough input: 0.44
Hanle half-field: 51.688 mT
Finite-split-off initial electron polarisation: -49.98636 %
Split-off to J=3/2 weight ratio r: 0.000182
Mixing deviation ratio on doubling excess energy: 4.0708
Mesh 12 to 24 shift: 2.54e-11 percentage points
Relative Pc change from split-off mixing: -0.028 %
Excess energy / gap, scale of p admixture: 1.32 %
Cooling time, rough input: 5 ps
Hot spin-rate multiplier, cubic estimate: 8.11
Relative Pc change from hot spin loss: -3.98 %
Radiative yield, rough input: 15 %
Reabsorbed share of emitted light, rough input: 50 %
Relative Pc change from recycling: -7.21 %
Collection numerical aperture: 0.5
Refractive index, rough input: 3.6
Relative Pc change from collection angle: -0.485 %
Hole spin time, rough input: 1 ps
Pc change from hole orientation: 0.00122 percentage points
Relative Pc change from injection-dependent lifetime, upper estimate: 0.498 %
Electron density / effective density of states: 1.77 %
Stray transverse field: 0.05 mT
Relative Pc loss from stray field: 9.36e-05 %
Pc with mixing, hot loss, angle and recycling estimates: 11.08 %
\end{verbatim}
